# Predicting thin-film transistor transfer curves from one output curve: a program that tests the result

```python
"""Recover sheet conductance from ONE transistor output curve and predict others.

Result under test, with u = gate voltage minus local quasi-Fermi voltage:
    G(VG0 - VD) = (L/W) dI0/dVD
    I(VG, VD)   = I0(VG0 - VG + VD) - I0(VG0 - VG)
I0 is the output curve at gate voltage VG0, G the sheet conductance, W and L
the channel width and length. VG is measured from flat band.
The synthetic device has band electrons, exponential tail traps (the tail is
continued above the band edge) and a band mobility proportional to filling**p.
Its current is the drift-diffusion current integrated over carrier density.
Internal quantities are in SI units, except the tail energy and band offset in eV.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, kB, hbar = const.e, const.k, const.hbar
width, length = 100e-6, 20e-6
film_thickness, oxide_thickness = 10e-9, 100e-9
film_eps, oxide_eps = 10.0, 3.9
band_density, tail_density = 5e24, 2e24       # per cubic metre
tail_energy, band_offset = 0.05, 0.30         # eV
band_mobility, mobility_power = 30e-4, 0.2    # m2/Vs, dimensionless
room = 300.0
capacitance = oxide_eps * const.epsilon_0 / oxide_thickness
aspect = width / length


def film(temp):
    """Thermal voltage, tail exponent, band and tail sheet densities."""
    vt = kB * temp / q
    alpha = vt / tail_energy
    free = band_density * (temp / room) ** 1.5 * film_thickness
    trap = tail_density * film_thickness * math.pi * alpha
    return vt, alpha, free, trap / math.sin(math.pi * alpha)


def filling(u, temp=room):
    """Free density divided by band density, from gate charge balance."""
    vt, alpha, free, trap = film(temp)

    def mismatch(w):
        charge = free * math.exp(w) + trap * math.exp(alpha * w)
        return band_offset + vt * w + q * charge / capacitance - u

    top = min((u - band_offset) / vt + 1.0, 5.0)
    return math.exp(brentq(mismatch, -2000.0, top, xtol=1e-13, rtol=1e-14))


def density_integral(y, p=mobility_power, temp=room):
    """Integral over density of the drift and diffusion contributions."""
    vt, alpha, free, trap = film(temp)
    drift = (free * y ** (2 + p) / (2 + p)
             + trap * alpha * y ** (1 + alpha + p) / (1 + alpha + p))
    diffusion = vt * y ** (1 + p) / (1 + p)
    return q * band_mobility * free * (q * drift / capacitance + diffusion)


def current(vg, vd, p=mobility_power, temp=room):
    source, drain = filling(vg, temp), filling(vg - vd, temp)
    return aspect * (density_integral(source, p, temp)
                     - density_integral(drain, p, temp))


def sheet_conductance(u, p=mobility_power):
    free = film(room)[2]
    return q * band_mobility * free * filling(u) ** (1 + p)


def terminal_current(vg, vd, r_contact=0.0, r_thermal=0.0):
    """Current with equal source/drain resistances and uniform self-heating."""
    if vd == 0:
        return 0.0
    ideal = current(vg, vd)

    def residual(i):
        return i - current(vg - i * r_contact, vd - 2 * i * r_contact,
                           temp=room + r_thermal * i * vd)

    return brentq(residual, 0.0, 2 * ideal, xtol=1e-18, rtol=1e-12)


vg0, vd_max, step = 10.0, 12.0, 0.25
vd_grid = np.arange(0.0, vd_max + step / 2, step)


def predict(curve, vg, vd):
    """Shift formula; beyond the last point the curve is taken as saturated."""
    last = len(curve) - 1
    first = min(round((vg0 - vg) / step), last)
    second = min(round((vg0 - vg + vd) / step), last)
    return curve[second] - curve[first]


# Shift formula for four different hidden mobility laws
worst_shift = 0.0
for p in (-0.3, 0.0, 0.2, 0.5):
    trial_curve = np.array([current(vg0, v, p) for v in vd_grid])
    for vd in (1.0, 5.0, 10.0):
        for vg in np.arange(0.0, vg0 + 0.1, 0.5):
            error = abs(predict(trial_curve, vg, vd) - current(vg, vd, p))
            worst_shift = max(worst_shift, error / trial_curve[-1])
assert worst_shift < 1e-9

# Current as an integral of conductance over quasi-Fermi voltage
integral = aspect * quad(lambda v: sheet_conductance(6.0 - v), 0, 4,
                         epsabs=0, epsrel=1e-10)[0]
assert abs(integral / current(6.0, 4.0) - 1) < 1e-8

# Recovered conductance from neighbouring output-curve points
output = np.array([current(vg0, v) for v in vd_grid])
u_mid = vg0 - (vd_grid[:-1] + step / 2)
recovered = np.diff(output) / step / aspect
true_g = np.array([sheet_conductance(u) for u in u_mid])
on = u_mid > 1.0
worst_g = np.max(np.abs(recovered[on] / true_g[on] - 1))
assert worst_g < 0.01

# Sum of transconductance and output conductance is independent of VD
d = 1e-3
sums = []
for vd in (1.0, 3.0, 8.0):
    gm = (current(6 + d, vd) - current(6 - d, vd)) / (2 * d)
    gd = (current(6, vd + d) - current(6, vd - d)) / (2 * d)
    sums.append(gm + gd)
assert np.allclose(sums, aspect * sheet_conductance(6.0), rtol=1e-6, atol=0)

# Finite-span bias, measured on the device and from the curvature of G
u_test, h = 6.0, 0.1
g_test = sheet_conductance(u_test)
curvature = (sheet_conductance(u_test + h) - 2 * g_test
             + sheet_conductance(u_test - h)) / h**2


def span_slope(span):
    center = vg0 - u_test
    return (current(vg0, center + span / 2)
            - current(vg0, center - span / 2)) / span


bias = span_slope(1.0) / aspect - g_test
assert abs(bias / (curvature / 24) - 1) < 0.02

# Noise in recovered conductance and in its sum
rng = np.random.default_rng(7)
sigma, trials = 1e-8, 4000
noisy = output + rng.normal(0, sigma, (trials, len(output)))
noisy_slopes = np.diff(noisy, axis=1) / step
slope_noise = np.std(noisy_slopes[:, 19])
sum_noise = np.std(noisy_slopes[:, 16:36].sum(axis=1) * step)
assert abs(slope_noise / (math.sqrt(2) * sigma / step) - 1) < 0.06
assert abs(sum_noise / (math.sqrt(2) * sigma) - 1) < 0.06

best_span = (sigma / (aspect * abs(curvature) / 24)) ** (1 / 3)
rms = []
for span in (best_span / 2, best_span, 2 * best_span):
    pair_noise = rng.normal(0, sigma, (trials, 2))
    errors = (span_slope(span) - aspect * g_test
              + (pair_noise[:, 0] - pair_noise[:, 1]) / span)
    rms.append(np.sqrt(np.mean(errors**2)))
assert rms[1] < rms[0] and rms[1] < rms[2]
off_current = current(0.0, 5.0)
assert off_current < math.sqrt(2) * sigma

# Constant-mobility square law fitted to initial slope and saturation
initial_slope = (4 * output[1] - output[2]) / (2 * step)
square_vt = vg0 - 2 * output[-1] / initial_slope
square_k = initial_slope**2 / (2 * output[-1])
square_current = square_k / 2 * (max(3 - square_vt, 0)**2
                                 - max(2 - square_vt, 0)**2)
square_error = square_current / current(3.0, 1.0) - 1
assert abs(square_error) > 0.1

# Violations inserted into the device, then judged by the shift formula
r_contact = 0.1 / width                      # 10 ohm cm per contact
glass_conductivity = 1.1                     # W/(m K)
disc_radius = math.sqrt(width * length / math.pi)
r_thermal = 8 / (3 * math.pi**2 * glass_conductivity * disc_radius)


def violation_error(device):
    curve = np.array([device(vg0, v) for v in vd_grid])
    return predict(curve, 5.0, 1.0) / device(5.0, 1.0) - 1


contact_error = violation_error(
    lambda vg, vd: terminal_current(vg, vd, r_contact=r_contact))
heat_error = violation_error(
    lambda vg, vd: terminal_current(vg, vd, r_thermal=r_thermal))
back_ratio = 0.1
back_error = violation_error(
    lambda vg, vd: current(vg / (1 + back_ratio), vd))
assert abs(contact_error) > 1e-3
assert abs(heat_error) > 1e-4
assert abs(back_error) > 0.05
hot_current = terminal_current(vg0, vd_max, r_thermal=r_thermal)
temperature_rise = r_thermal * hot_current * vd_max

# Region where lateral flux in the film alone exceeds one percent of the sheet
# charge; flux in the oxide is not counted
vt, alpha, free, trap = film(room)
y_source, y_drain = filling(vg0), filling(vg0 - vd_max)
y = np.geomspace(y_drain, y_source, 4000)
total = density_integral(y_source) - density_integral(y_drain)
charge_slope = q / capacitance * (free * y + trap * alpha * y**alpha)
x_slope = (-length * q * band_mobility * free * y ** (1 + mobility_power)
           * (charge_slope + vt) / total)
lateral_field = -charge_slope / x_slope
field_gradient = np.gradient(lateral_field, np.log(y)) / x_slope
flux_ratio = (film_eps * const.epsilon_0 * film_thickness
              * np.abs(field_gradient) / (q * (free * y + trap * y**alpha)))
y_limit = y[flux_ratio > 0.01].max()
bad_fraction = (density_integral(y_limit) - density_integral(y_drain)) / total
assert bad_fraction < 0.05

# Oxide tunnelling and carrier speed
oxide_field = vg0 / oxide_thickness
barrier, oxide_mass = 3.0 * q, 0.4 * const.m_e
exponent = (4 * math.sqrt(2 * oxide_mass) * barrier**1.5
            / (3 * hbar * q * oxide_field))
prefactor = (q**3 * const.m_e / oxide_mass * oxide_field**2
             / (16 * math.pi**2 * hbar * barrier))
log_tunnel = (math.log10(prefactor * width * length)
              - exponent / math.log(10))
assert log_tunnel < math.log10(off_current)
drift_speed = band_mobility * vd_max / length
thermal_speed = math.sqrt(8 * kB * room / (math.pi * 0.3 * const.m_e))

print(f"width, length: {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"film, oxide thickness: {film_thickness*1e9:.0f}, "
      f"{oxide_thickness*1e9:.0f} nm")
print(f"relative permittivity film, oxide: {film_eps:.1f}, {oxide_eps:.1f}")
print(f"band, tail density: {band_density/1e6:.1e}, "
      f"{tail_density/1e6:.1e} cm^-3")
print(f"tail energy, band offset: {tail_energy:.2f}, {band_offset:.2f} eV")
print(f"band mobility prefactor: {band_mobility*1e4:.0f} cm2/Vs")
print(f"mobility exponent: {mobility_power:.1f}; temperature: {room:.0f} K")
print(f"gate capacitance: {capacitance*1e5:.3f} x 1e-9 F/cm2"
      if False else f"gate capacitance: {capacitance*1e5:.2f} nF/cm2")
print(f"output curve VG, max VD, step: {vg0:.0f}, {vd_max:.0f}, {step:.2f} V")
for vd in (1.0, 2.0, 5.0, 6.0, 7.0, 8.0, 12.0):
    print(f"I0 at VD={vd:.0f} V: {output[round(vd/step)]*1e6:.4f} uA")
for u in (2.125, 5.125, 8.125):
    k = round((vg0 - u) / step - 0.5)
    mobility = (recovered[k-1] - recovered[k+1]) / (2 * step * capacitance)
    print(f"u={u:.3f} V: G recovered {recovered[k]*1e6:.4f}, "
          f"direct {true_g[k]*1e6:.4f} uS; mobility {mobility*1e4:.2f} cm2/Vs")
k = round((vg0 - 5.125) / step - 0.5)
print(f"G at u=5.125 V in atomic units: {recovered[k]*hbar/q**2:.5f}")
print(f"largest G error for u>1 V: {worst_g*100:.3f} %")
for vg in (2.0, 3.0, 4.0, 5.0, 6.0, 8.0):
    for vd in (1.0, 5.0):
        print(f"VG={vg:.0f}, VD={vd:.0f} V: predicted "
              f"{predict(output, vg, vd)*1e6:.4f}, "
              f"direct {current(vg, vd)*1e6:.4f} uA")
print(f"largest shift error / saturated current: {worst_shift:.1e}")
print(f"square-law threshold: {square_vt:.3f} V")
print(f"square-law error at VG=3, VD=1 V: {square_error*100:.1f} %")
print(f"current noise: {sigma*1e9:.1f} nA; "
      f"prediction noise: {sum_noise*1e9:.2f} nA")
print(f"noise in dI/dVD at 0.25 V span: {slope_noise*1e9:.2f} nS")
print(f"best difference span at u=6 V: {best_span:.2f} V")
print(f"direct current at VG=0, VD=5 V: {off_current*1e12:.3f} pA")
print(f"each contact: {r_contact:.0f} ohm; "
      f"prediction error at VG=5, VD=1 V: {contact_error*100:.2f} %")
print(f"glass thermal resistance: {r_thermal:.0f} K/W; "
      f"maximum rise: {temperature_rise:.2f} K")
print(f"self-heating prediction error, same bias: {heat_error*100:.2f} %")
print(f"back/front capacitance: {back_ratio:.1f}; "
      f"prediction error: {back_error*100:.1f} %")
print(f"channel with lateral flux in the film alone above 1 %: {bad_fraction*100:.2f} %")
print(f"source band filling n/Nc: {y_source:.3f}")
print(f"mobility prefactor times mean field: {drift_speed*100:.2e} cm/s")
print(f"thermal speed for mass 0.3: {thermal_speed*100:.2e} cm/s")
print(f"oxide field: {oxide_field*1e-8:.2f} MV/cm")
print(f"log10(tunnel current / A), 3 eV, mass 0.4: {log_tunnel:.1f}")
print("every check passed")
```

Printed output:

```
width, length: 100, 20 um
film, oxide thickness: 10, 100 nm
relative permittivity film, oxide: 10.0, 3.9
band, tail density: 5.0e+18, 2.0e+18 cm^-3
tail energy, band offset: 0.05, 0.30 eV
band mobility prefactor: 30 cm2/Vs
mobility exponent: 0.2; temperature: 300 K
gate capacitance: 34.53 nF/cm2
output curve VG, max VD, step: 10, 12, 0.25 V
I0 at VD=1 V: 12.5914 uA
I0 at VD=2 V: 22.9431 uA
I0 at VD=5 V: 42.2668 uA
I0 at VD=6 V: 45.4530 uA
I0 at VD=7 V: 47.3965 uA
I0 at VD=8 V: 48.3742 uA
I0 at VD=12 V: 48.7388 uA
u=2.125 V: G recovered 0.1364, direct 0.1362 uS; mobility 4.02 cm2/Vs
u=5.125 V: G recovered 0.8159, direct 0.8158 uS; mobility 8.78 cm2/Vs
u=8.125 V: G recovered 1.9093, direct 1.9092 uS; mobility 12.16 cm2/Vs
G at u=5.125 V in atomic units: 0.00335
largest G error for u>1 V: 0.600 %
VG=2, VD=1 V: predicted 0.3294, direct 0.3294 uA
VG=2, VD=5 V: predicted 0.3646, direct 0.3646 uA
VG=3, VD=1 V: predicted 0.9777, direct 0.9777 uA
VG=3, VD=5 V: predicted 1.3423, direct 1.3423 uA
VG=4, VD=1 V: predicted 1.9435, direct 1.9435 uA
VG=4, VD=5 V: predicted 3.2858, direct 3.2858 uA
VG=5, VD=1 V: predicted 3.1862, direct 3.1862 uA
VG=5, VD=5 V: predicted 6.4720, direct 6.4720 uA
VG=6, VD=1 V: predicted 4.6726, direct 4.6726 uA
VG=6, VD=5 V: predicted 11.1095, direct 11.1095 uA
VG=8, VD=1 V: predicted 8.2750, direct 8.2750 uA
VG=8, VD=5 V: predicted 24.4534, direct 24.4534 uA
largest shift error / saturated current: 2.9e-16
square-law threshold: 2.916 V
square-law error at VG=3, VD=1 V: -99.3 %
current noise: 10.0 nA; prediction noise: 14.28 nA
noise in dI/dVD at 0.25 V span: 56.54 nS
best difference span at u=6 V: 1.05 V
direct current at VG=0, VD=5 V: 1.036 pA
each contact: 1000 ohm; prediction error at VG=5, VD=1 V: 0.81 %
glass thermal resistance: 9735 K/W; maximum rise: 5.78 K
self-heating prediction error, same bias: 2.95 %
back/front capacitance: 0.1; prediction error: -21.0 %
channel with lateral flux in the film alone above 1 %: 1.15 %
source band filling n/Nc: 0.164
mobility prefactor times mean field: 1.80e+05 cm/s
thermal speed for mass 0.3: 1.96e+07 cm/s
oxide field: 1.00 MV/cm
log10(tunnel current / A), 3 eV, mass 0.4: -96.1
every check passed
```
